# Correcting the Long-Path Tail of a Phonon Accumulation Curve: test program

```python
"""Phonon mean-free-path accumulation with a corrected long-path tail.

Result under test: for a scattering rate G*omega^2 near Gamma, the conductivity
on an N*N*N Gamma-centred mesh (Gamma omitted) obeys
    kappa_N = kappa_inf - S/N + O(N^-3),
    S = M*kB/(12 pi^2 a) * sum over branches of 1/G,
and the accumulation curve ends as kappa_inf - B/sqrt(path).
a: cubic cell edge, c: sound speed, G: scattering coefficient (s),
M: lattice constant of the punctured sum of 1/n^2, path = speed/rate.
Model: omega = (c/a)*sqrt(4*sum sin^2(q_i a/2)), one LA and two equal TA
branches with rough GaN-like parameters. SI units inside, converted in print.
"""
import numpy as np
from scipy.constants import k as kB, hbar, e as charge
from scipy.integrate import quad

pi = np.pi
a = 0.284e-9
T0 = 300.0
TA = dict(c=4100.0, G=3.0e-17, count=2)
LA = dict(c=8000.0, G=2.0e-17, count=1)
BRANCHES = (TA, LA)
OMEGA_REF = 2 * pi * 3.0e12      # where rates of other powers are matched
um = 1e-6


def spectrum(angles, branch, T=T0, film=np.inf, isotope=0.0, power=2.0):
    """Conductivity density and free path at reduced wavevectors q*a."""
    x, y, z = angles
    band = 4 * (np.sin(x / 2)**2 + np.sin(y / 2)**2 + np.sin(z / 2)**2)
    slope = np.sin(x)**2 + np.sin(y)**2 + np.sin(z)**2
    c = branch["c"]
    omega = c * np.sqrt(band) / a
    speed = c * np.sqrt(slope / band)
    rate = branch["G"] * (T / T0) * omega**power * OMEGA_REF**(2 - power)
    rate = rate + speed / film + isotope * a**3 * omega**4 / (4 * pi * c**3)
    half = hbar * omega / (2 * kB * T)
    heat = kB * (half / np.sinh(half))**2
    density = branch["count"] * heat * speed**2 / (3 * rate * a**3)
    return density, speed / rate


def mesh_modes(N, branch, **options):
    line = 2 * pi * np.arange(N) / N
    grid = np.array(np.meshgrid(line, line, line, indexing="ij"))
    density, path = spectrum(grid.reshape(3, -1)[:, 1:], branch, **options)
    return density / N**3, path


def mesh_kappa(N, branches=BRANCHES, **options):
    return sum(mesh_modes(N, b, **options)[0].sum() for b in branches)


def zone_kappa(cut=None, branches=BRANCHES, order=32, **options):
    """Gauss quadrature over pyramids; with cut, only paths longer than cut."""
    nodes, weights = np.polynomial.legendre.leggauss(order)
    p, w = (nodes + 1) / 2, weights / 2
    s, t = p[None, :, None], p[None, None, :]
    www = w[:, None, None] * w[None, :, None] * w[None, None, :]
    total = 0.0
    for b in branches:
        top = np.full((1, order, order), pi)
        if cut is not None:
            low, high = np.full_like(top, 1e-7), top
            for _ in range(55):
                mid = (low + high) / 2
                longer = spectrum((mid, mid * s, mid * t), b, **options)[1] > cut
                low = np.where(longer, mid, low)
                high = np.where(longer, high, mid)
            top = low
        u = p[:, None, None] * top
        density = spectrum((u, u * s, u * t), b, **options)[0]
        total += 3 / pi**3 * np.sum(www * top * u**2 * density)
    return total


def step_ratio(values):
    """Ratio of successive changes on meshes N, 2N, 4N."""
    return (values[0] - values[1]) / (values[1] - values[2])


# Lattice constant M from its theta-function integral
def theta(u):
    return 1 + 2 * sum(np.exp(-pi * n * n * u) for n in range(1, 7))


inner = quad(lambda u: u**-1.5 * (theta(1 / u)**3 - 1) - 1, 0, 1,
             epsabs=1e-12, epsrel=1e-12)[0]
outer = quad(lambda u: theta(u)**3 - 1, 1, 12, epsabs=1e-12, epsrel=1e-12)[0] - 2
M = -pi * (inner + outer)

# Direct punctured lattice sum of exp(-q^2)/q^2 against its exact integral
h = 0.5
n = np.arange(-16, 17)
q2 = h**2 * (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
q2 = q2[q2 > 0]
M_direct = -(h**3 * np.sum(np.exp(-q2) / q2) - 2 * pi**1.5 - h**3) / h
assert abs(M_direct - M) < 1e-8

# Reference conductivity, slope and order of the remainder
kappa_ref = zone_kappa()
assert abs(zone_kappa(order=44) / kappa_ref - 1) < 1e-9
S = M * kB / (12 * pi**2 * a) * sum(b["count"] / b["G"] for b in BRANCHES)
kappa_N = {N: mesh_kappa(N) for N in (15, 30, 32, 60, 64)}
remainder = {N: kappa_N[N] - kappa_ref + S / N for N in (32, 64)}
remainder_ratio = remainder[32] / remainder[64]
assert 7.4 < remainder_ratio < 8.6
N1, N2 = 30, 60
kappa_ext = (N2 * kappa_N[N2] - N1 * kappa_N[N1]) / (N2 - N1)
S_mesh = (kappa_N[N2] - kappa_N[N1]) / (1 / N1 - 1 / N2)
assert abs(kappa_ext / kappa_ref - 1) < 1e-4
assert abs(S_mesh / S - 1) < 2e-3

# Other scattering powers: the change per mesh doubling scales as 2^(3-p)
power_ratio = {}
for p in (1.0, 2.0, 2.5, 3.0):
    power_ratio[p] = step_ratio([mesh_kappa(N, (TA,), power=p)
                                 for N in (12, 24, 48)])
    assert abs(power_ratio[p] / 2**(3 - p) - 1) < 0.03


# Anisotropic cones: zz conductivity with a stiffer z axis, reduced units
def axial_kappa(N, stiff=1.5):
    x = 2 * pi * np.arange(N) / N
    f = 4 * np.sin(x / 2)**2
    band = f[:, None, None] + f[None, :, None] + stiff * f[None, None, :]
    band[0, 0, 0] = np.inf
    return np.sum((stiff * np.sin(x))[None, None, :]**2 / band**2) / N**3


axial_ratio = step_ratio([axial_kappa(N) for N in (12, 24, 48)])
assert abs(axial_ratio / 2 - 1) < 0.03

# Finite thickness: the linear error gives way to a cubic one
film = 2 * um
film_ratio = step_ratio([mesh_kappa(N, film=film) for N in (24, 48, 96)])
assert 7.5 < film_ratio < 8.5

# Sorted accumulation curve on the finer mesh
parts = [mesh_modes(N2, b) for b in BRANCHES]
weight = np.concatenate([part[0] for part in parts])
path = np.concatenate([part[1] for part in parts])
order = np.argsort(path)
path, cumulative = path[order], np.cumsum(weight[order])


def raw_curve(length):
    index = np.searchsorted(path, length, side="right")
    return cumulative[np.maximum(index - 1, 0)]


# Tail coefficient from a window a few mesh steps away from Gamma
longest = path[-1]
window = np.geomspace(longest / 64, longest / 9, 200)
B_mesh = np.mean((kappa_ext - raw_curve(window)) * np.sqrt(window))
B = sum(b["count"] * kB / (6 * pi**2 * b["G"]) / np.sqrt(b["G"] * b["c"])
        for b in BRANCHES)
far = 1000 * um
assert abs(zone_kappa(cut=far) * np.sqrt(far) / B - 1) < 1e-3
assert abs(B_mesh / B - 1) < 0.05
join = longest / 25


def corrected_curve(length):
    return np.where(length < join, raw_curve(length),
                    kappa_ext - B_mesh / np.sqrt(length))


table = []
for length in np.array([0.5, 2, 10, 50, 200]) * um:
    exact = kappa_ref - zone_kappa(cut=length)
    fixed = float(corrected_curve(length))
    assert abs(fixed - exact) < 0.015 * kappa_ref
    table.append((length / um, raw_curve(length), fixed, exact))

path50 = path[np.searchsorted(cumulative, 0.5 * kappa_ext)]
path90 = (B_mesh / (0.1 * kappa_ext))**2
raw90 = path[np.searchsorted(cumulative, 0.9 * cumulative[-1])]
assert path50 < join < path90
share50 = 1 - zone_kappa(cut=path50) / kappa_ref
share90 = 1 - zone_kappa(cut=path90) / kappa_ref
share_raw90 = 1 - zone_kappa(cut=raw90) / kappa_ref
assert abs(share50 - 0.5) < 0.01 and abs(share90 - 0.9) < 0.005
above_longest = zone_kappa(cut=longest)

# Sizes of neglected effects
mass = np.array([69.0, 71.0])
fraction = np.array([0.60, 0.40])
mean_mass = fraction @ mass
variance = fraction @ (mass - mean_mass)**2 / (mean_mass + 14.0)**2
kappa_film = zone_kappa(film=film)
kappa_iso = zone_kappa(isotope=variance)
kappa_hot = zone_kappa(T=400.0)
kappa_linear = zone_kappa(branches=(TA,), power=1.0) + zone_kappa(branches=(LA,))
opt_energy, opt_speed, opt_life = 0.080, 1000.0, 5e-12
half = opt_energy * charge / (2 * kB * T0)
kappa_opt = kB * (half / np.sinh(half))**2 / a**3 * opt_speed**2 * opt_life

print(f"cell edge {a*1e9:.3f} nm, temperature {T0:.0f} K")
for name, b in (("TA (two)", TA), ("LA (one)", LA)):
    print(f"{name}: speed {b['c']/1e3:.1f} km/s, G {b['G']:.1e} s")
print(f"lattice constant M: theta integral {M:.6f}, direct sum {M_direct:.6f}")
print(f"missing-sphere radius M/(4 pi): {M/(4*pi):.4f} mesh steps")
for N in (15, 30, 60):
    print(f"kappa on mesh N={N}: {kappa_N[N]:.3f} W/(m K)")
print(f"extrapolated kappa (30, 60): {kappa_ext:.3f} W/(m K)")
print(f"quadrature kappa: {kappa_ref:.3f} W/(m K)")
print(f"slope S: formula {S:.2f}, meshes {S_mesh:.2f} W/(m K)")
print(f"remainder ratio N=32 to 64: {remainder_ratio:.3f} (cubic: 8)")
for p, ratio in power_ratio.items():
    print(f"rate power {p:.1f}: step ratio {ratio:.3f}, law {2**(3-p):.3f}")
print(f"anisotropic cones: step ratio {axial_ratio:.3f} (linear: 2)")
print(f"2 um thickness: step ratio {film_ratio:.3f} (cubic: 8)")
print(f"longest path on mesh N=60: {longest/um:.2f} um")
print(f"fit window {window[0]/um:.2f} to {window[-1]/um:.2f} um, "
      f"join {join/um:.2f} um")
print(f"tail B: formula {B/um**0.5:.2f}, fitted {B_mesh/um**0.5:.2f} "
      "W/(m K) um^0.5")
print("path um | raw | corrected | quadrature, all W/(m K)")
for row in table:
    print(f"{row[0]:6.1f} | {row[1]:.2f} | {row[2]:.2f} | {row[3]:.2f}")
print(f"mesh deficit at N=60: {kappa_ref-kappa_N[60]:.2f} W/(m K)")
print(f"heat above longest mesh path: {above_longest:.2f} W/(m K)")
print(f"50% path: {path50/um:.3f} um, true share {100*share50:.2f} %")
print(f"90% path corrected: {path90/um:.2f} um, true share {100*share90:.2f} %")
print(f"90% path raw: {raw90/um:.2f} um, true share {100*share_raw90:.2f} %")
print(f"kappa with 2 um boundary length: {kappa_film:.1f} W/(m K)")
print(f"isotope mass variance per formula unit: {variance:.2e}")
print(f"kappa with Ga isotopes: {kappa_iso:.1f} W/(m K)")
print(f"kappa at 400 K, rates scaled with T: {kappa_hot:.1f} W/(m K)")
print(f"kappa, TA rate linear, matched at {OMEGA_REF/(2*pi*1e12):.1f} THz: "
      f"{kappa_linear:.1f} W/(m K)")
print(f"optical inputs: {opt_energy*1e3:.0f} meV, {opt_speed/1e3:.1f} km/s, "
      f"{opt_life*1e12:.0f} ps, three branches")
print(f"optical contribution, rough: {kappa_opt:.2f} W/(m K)")
print("tests ok")
```

Printed output:

```
cell edge 0.284 nm, temperature 300 K
TA (two): speed 4.1 km/s, G 3.0e-17 s
LA (one): speed 8.0 km/s, G 2.0e-17 s
lattice constant M: theta integral 8.913633, direct sum 8.913633
missing-sphere radius M/(4 pi): 0.7093 mesh steps
kappa on mesh N=15: 202.122 W/(m K)
kappa on mesh N=30: 216.384 W/(m K)
kappa on mesh N=60: 223.502 W/(m K)
extrapolated kappa (30, 60): 230.621 W/(m K)
quadrature kappa: 230.617 W/(m K)
slope S: formula 426.86, meshes 427.09 W/(m K)
remainder ratio N=32 to 64: 8.134 (cubic: 8)
rate power 1.0: step ratio 4.051, law 4.000
rate power 2.0: step ratio 2.007, law 2.000
rate power 2.5: step ratio 1.415, law 1.414
rate power 3.0: step ratio 0.999, law 1.000
anisotropic cones: step ratio 2.015 (linear: 2)
2 um thickness: step ratio 8.024 (cubic: 8)
longest path on mesh N=60: 59.77 um
fit window 0.93 to 6.64 um, join 2.39 um
tail B: formula 73.46, fitted 72.37 W/(m K) um^0.5
path um | raw | corrected | quadrature, all W/(m K)
   0.5 | 132.68 | 132.68 | 132.90
   2.0 | 179.19 | 179.19 | 179.48
  10.0 | 208.46 | 207.74 | 207.46
  50.0 | 220.77 | 220.39 | 220.23
 200.0 | 223.50 | 225.50 | 225.42
mesh deficit at N=60: 7.11 W/(m K)
heat above longest mesh path: 9.50 W/(m K)
50% path: 0.341 um, true share 50.05 %
90% path corrected: 9.85 um, true share 89.88 %
90% path raw: 5.96 um, true share 87.02 %
kappa with 2 um boundary length: 165.2 W/(m K)
isotope mass variance per formula unit: 1.37e-04
kappa with Ga isotopes: 219.6 W/(m K)
kappa at 400 K, rates scaled with T: 177.1 W/(m K)
kappa, TA rate linear, matched at 3.0 THz: 231.4 W/(m K)
optical inputs: 80 meV, 1.0 km/s, 5 ps, three branches
optical contribution, rough: 1.43 W/(m K)
tests ok
```
